# Why stationary Balmer transitions stay sharp in magnetic white dwarf spectra: a program that tests the result

```python
"""
Result under test: the hydrogen line 2p(m=-1) -> 3d(m=-2) has a wavelength
maximum at a field B* fixed by  B* (<rho^2>_upper - <rho^2>_lower) = 2,
and on a star with a spread of fields this keeps the line sharp.

Hartree atomic units, infinitely heavy nucleus, no relativity:
  H = p^2/2 - 1/r + B Lz/2 + B^2 rho^2/8   (spin term cancels in the line)
  B    magnetic field,  rho  distance from the field axis through the nucleus
  gap  transition energy; the mirror line 2p(+1) -> 3d(+2) has gap + B
Main method: Laguerre radial functions times spherical harmonics.
Check method: two planar oscillators in semiparabolic coordinates.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.interpolate import CubicSpline
from scipy.linalg import eigh
from scipy.optimize import brentq, minimize_scalar
from scipy.special import (eval_gegenbauer, eval_genlaguerre, gamma,
                           roots_laguerre)

HARTREE = const.physical_constants["Hartree energy"][0]
TESLA = const.physical_constants["atomic unit of mag. flux density"][0]
HC_NM = const.h * const.c / HARTREE * 1e9      # wavelength (nm) * energy
MASS_RATIO = const.m_e / const.m_p

# ---------- main method: spherical basis ----------
N_RAD, N_ANG, ZETA = 28, 8, 0.4
x, wx = roots_laguerre(N_RAD + 6)
k = np.arange(N_RAD)[:, None]
norm = 1 / np.sqrt((k + 1.0) * (k + 2.0))
lag = eval_genlaguerre(k, 2, x[None, :])
lag_down = np.where(k > 0, eval_genlaguerre(np.maximum(k - 1, 0), 3,
                                         x[None, :]), 0.0)
radial = norm * x * lag                        # factor exp(-x/2) is in wx
radial_slope = norm * (lag - x * lag_down - x * lag / 2)


def radial_matrix(weight):
    return (radial * wx * weight) @ radial.T


assert np.allclose(radial_matrix(1.0), np.eye(N_RAD), atol=1e-8)
scale = 2 * ZETA                               # x = scale * r
kinetic = 0.5 * scale**2 * (radial_slope * wx) @ radial_slope.T
inv_r = scale * radial_matrix(1 / x)
inv_r2 = scale**2 * radial_matrix(1 / x**2)
r_one = radial_matrix(x) / scale
r_two = radial_matrix(x**2) / scale**2

cos_t, wc = np.polynomial.legendre.leggauss(40)
sin_t = np.sqrt(1 - cos_t**2)
angular, H_zero, RHO2 = {}, {}, {}
for m in (1, 2):
    ells = m + 2 * np.arange(N_ANG)            # even under z -> -z
    theta = np.array([sin_t**m * eval_gegenbauer(int(l - m), m + 0.5, cos_t)
                      for l in ells])
    theta /= np.sqrt((theta**2 * wc).sum(axis=1))[:, None]
    angular[m] = theta
    H_zero[m] = (np.kron(np.eye(N_ANG), kinetic - inv_r)
                 + np.kron(np.diag(ells * (ells + 1) / 2), inv_r2))
    RHO2[m] = np.kron((theta * wc * sin_t**2) @ theta.T, r_two)
DIPOLE = np.kron((angular[2] * wc * sin_t) @ angular[1].T, r_one) / np.sqrt(2)


def lowest(m, B):
    """Energy without the linear Zeeman term, <rho^2>, eigenvector."""
    e, v = eigh(H_zero[m] + B**2 / 8 * RHO2[m], subset_by_index=[0, 0])
    v = v[:, 0]
    return e[0], v @ RHO2[m] @ v, v


def line(B):
    """gap, difference of <rho^2>, oscillator strength of the line."""
    e1, q1, v1 = lowest(1, B)
    e2, q2, v2 = lowest(2, B)
    gap = e2 - e1 - B / 2
    return gap, q2 - q1, 2 * gap * (v2 @ DIPOLE @ v1)**2


def slope(B):
    return -0.5 + B / 4 * line(B)[1]


# ---------- check method: semiparabolic basis ----------
def lowest_parabolic(m, B, n=20, omega=0.45):
    j = np.arange(n + 1)
    off = -np.sqrt((j[:-1] + 1.0) * (j[:-1] + m + 1.0))
    sq = (np.diag(2.0 * j + m + 1) + np.diag(off, 1) + np.diag(off, -1)) / omega
    fourth = (sq @ sq)[:n, :n]
    sq = sq[:n, :n]
    kin = omega * np.diag(2.0 * j[:n] + m + 1) - omega**2 * sq / 2
    one = np.eye(n)
    left = (np.kron(kin, one) + np.kron(one, kin) - 2 * np.eye(n * n)
            + B**2 / 8 * (np.kron(fourth, sq) + np.kron(sq, fourth)))
    right = np.kron(sq, one) + np.kron(one, sq)
    return eigh(left, right, eigvals_only=True, subset_by_index=[0, 0])[0]


def gap_parabolic(B):
    return lowest_parabolic(2, B) - lowest_parabolic(1, B) - B / 2


# ---------- zero field: compare with the known wavefunctions ----------
def moment(n, a):
    """Integral of rho^n exp(-a r), without the azimuthal factor."""
    ang = quad(lambda c: (1 - c * c)**(n / 2), -1, 1)[0]
    return ang * gamma(n + 3) / a**(n + 3)


rho2_low = moment(4, 1) / moment(2, 1)
rho2_up = moment(6, 2 / 3) / moment(4, 2 / 3)
dip0 = moment(4, 5 / 6) / np.sqrt(2 * moment(2, 1) * moment(4, 2 / 3))
gap0, dq0, f0 = line(0.0)
assert abs(gap0 - 5 / 72) < 1e-8
assert abs(lowest(1, 0.0)[1] - rho2_low) < 1e-4
assert abs(lowest(2, 0.0)[1] - rho2_up) < 1e-4
assert abs(f0 - 2 * (5 / 72) * dip0**2) < 1e-5
B_weak = 2 / (rho2_up - rho2_low)
gap_weak = 5 / 72 - B_weak / 2 + B_weak**2 / 8 * (rho2_up - rho2_low)
b = 0.001                                      # weak-field law, error O(B^4)
assert abs(line(b)[0] - (5 / 72 - b / 2 + b**2 / 8 * 84)) < 1e-7

# ---------- stationary field, by two roads ----------
B_star = brentq(slope, 0.01, 0.3, xtol=1e-10)
gap_star, dq_star, f_star = line(B_star)
lam_star = HC_NM / gap_star
second = minimize_scalar(gap_parabolic, bounds=(0.01, 0.3), method="bounded",
                         options={"xatol": 1e-7})
assert abs(second.x / B_star - 1) < 1e-3
worst = 0.0
for B in (0.02, B_star, 0.2):
    for m in (1, 2):
        worst = max(worst, abs(lowest(m, B)[0] - lowest_parabolic(m, B)))
assert worst < 1e-6
h = 1e-3                                       # slope formula, other basis
fd = (gap_parabolic(0.04 + h) - gap_parabolic(0.04 - h)) / (2 * h)
assert abs(fd - slope(0.04)) < 1e-3

scan = np.linspace(0, 0.5, 26)
scan_slope = np.array([slope(B) for B in scan])
assert np.count_nonzero(np.diff(np.sign(scan_slope))) == 1
assert scan_slope[0] < 0 < scan_slope[-1]
assert np.all(scan_slope + 1 > 0)              # mirror line never turns

# ---------- dipole star seen pole-on ----------
B_pole = 4 * B_star / 3
grid = B_star * np.linspace(0.6, 1.4, 25)
gaps = np.array([line(B)[0] for B in grid])
lam_of = CubicSpline(grid, HC_NM / gaps)
mirror_of = CubicSpline(grid, HC_NM / (gaps + grid))
N_AREA = 400000
area = (np.arange(N_AREA) + 0.5) / N_AREA      # sin^2 of magnetic colatitude
B_disk = B_pole / 2 * np.sqrt(4 - 3 * area)
lam_disk, mirror_disk = lam_of(B_disk), mirror_of(B_disk)


def best_window(lam, width=1.0):
    s = np.sort(lam)
    count = np.searchsorted(s, s + width, side="right") - np.arange(s.size)
    return count.max() / s.size


step = 1e-3 * B_star
gap_curv = (slope(B_star + step) - slope(B_star - step)) / (2 * step)
lam_curv = -lam_star * gap_curv / gap_star
density = 8 * B_star / (3 * B_pole**2)
deltas = (0.05, 0.2)
counted = [np.mean(lam_disk > lam_star - d) for d in deltas]
law = [2 * density * np.sqrt(2 * d / abs(lam_curv)) for d in deltas]
assert abs(counted[0] / law[0] - 1) < 0.03     # law is leading order in delta
assert abs(counted[1] / counted[0] - 2) < 0.1
win, win_mirror = best_window(lam_disk), best_window(mirror_disk)
assert win > 5 * win_mirror
f_edge = [line(B)[2] for B in (B_pole / 2, B_pole)]
f_all = f_edge + [f_star]
assert max(f_all) / min(f_all) < 1.6

# ---------- output ----------
print(f"Atomic unit of field: {TESLA:.5e} T")
print(f"Wavelength times energy: {HC_NM:.5f} nm hartree")
print(f"Zero-field <rho^2>, 2p(-1): {rho2_low:.3f} bohr^2")
print(f"Zero-field <rho^2>, 3d(-2): {rho2_up:.3f} bohr^2")
print(f"Weak-field estimate of B*: {B_weak:.5f} a.u.")
print(f"Weak-field estimate of wavelength: {HC_NM / gap_weak:.1f} nm")
print("Table: B (a.u.), gap (hartree), difference of <rho^2> (bohr^2),")
print("  slope d gap/dB (a.u.), wavelength (nm), mirror wavelength (nm)")
for B in (0.0, 0.01, 0.02, 0.05, 0.1, 0.2, 0.5):
    g, dq, _ = line(B)
    print(f"  {B:.2f} {g:.6f} {dq:8.3f} {-0.5 + B * dq / 4:8.4f}"
          f" {HC_NM / g:8.2f} {HC_NM / (g + B):8.2f}")
print(f"Stationary field B*: {B_star:.5f} a.u.")
print(f"Stationary field B*: {B_star * TESLA:.4e} T")
print(f"B* by minimization in second basis: {second.x:.5f} a.u.")
print(f"Energy of 2p(-1) at B*: {lowest(1, B_star)[0] - B_star / 2:.6f} hartree"
      " (no spin term)")
print(f"Energy of 3d(-2) at B*: {lowest(2, B_star)[0] - B_star:.6f} hartree"
      " (no spin term)")
print(f"<rho^2> of 2p(-1) at B*: {lowest(1, B_star)[1]:.3f} bohr^2")
print(f"<rho^2> of 3d(-2) at B*: {lowest(2, B_star)[1]:.3f} bohr^2")
print(f"Gap at B*: {gap_star:.6f} hartree")
print(f"Stationary wavelength: {lam_star:.2f} nm")
print(f"Largest energy difference of the two bases: {worst:.1e} hartree")
print(f"Zero-field nuclear-mass shift left out: "
      f"{HC_NM / gap0 * MASS_RATIO:.2f} nm")
print(f"Second derivative of gap at B*: {gap_curv:.4f} a.u.")
print(f"Second derivative of wavelength at B*: {lam_curv:.4e} nm/a.u.^2")
print(f"Polar field of model star: {B_pole:.5f} a.u.")
print(f"Equatorial field of model star: {B_pole / 2:.5f} a.u.")
print(f"Field density p(B*): {density:.3f} per a.u.")
print(f"Wavelength spread over disk, stationary line: {np.ptp(lam_disk):.2f} nm")
print(f"Wavelength spread over disk, mirror line: {np.ptp(mirror_disk):.2f} nm")
print(f"Largest disk fraction in 1 nm, stationary line: {win:.4f}")
print(f"Largest disk fraction in 1 nm, mirror line: {win_mirror:.4f}")
for d, c, t in zip(deltas, counted, law):
    print(f"Disk fraction within {d:.2f} nm of maximum: counted {c:.4f},"
          f" square-root law {t:.4f}")
print(f"Oscillator strength at zero field: {f0:.4f}")
print(f"Oscillator strength at equator, B*, pole: {f_edge[0]:.4f},"
      f" {f_star:.4f}, {f_edge[1]:.4f}")
print("finished without a failed check")
```

Printed output:

```
Atomic unit of field: 2.35052e+05 T
Wavelength times energy: 45.56335 nm hartree
Zero-field <rho^2>, 2p(-1): 24.000 bohr^2
Zero-field <rho^2>, 3d(-2): 108.000 bohr^2
Weak-field estimate of B*: 0.02381 a.u.
Weak-field estimate of wavelength: 717.6 nm
Table: B (a.u.), gap (hartree), difference of <rho^2> (bohr^2),
  slope d gap/dB (a.u.), wavelength (nm), mirror wavelength (nm)
  0.00 0.069444   84.000  -0.5000   656.11   656.11
  0.01 0.065454   77.836  -0.3054   696.11   603.86
  0.02 0.063132   66.127  -0.1694   721.72   548.09
  0.05 0.061169   39.993  -0.0001   744.87   409.86
  0.10 0.063006   22.245   0.0561   723.16   279.52
  0.20 0.069218   11.243   0.0621   658.25   169.24
  0.50 0.085093    4.359   0.0449   535.46    77.87
Stationary field B*: 0.05003 a.u.
Stationary field B*: 1.1760e+04 T
B* by minimization in second basis: 0.05003 a.u.
Energy of 2p(-1) at B*: -0.143066 hartree (no spin term)
Energy of 3d(-2) at B*: -0.081896 hartree (no spin term)
<rho^2> of 2p(-1) at B*: 20.791 bohr^2
<rho^2> of 3d(-2) at B*: 60.766 bohr^2
Gap at B*: 0.061169 hartree
Stationary wavelength: 744.87 nm
Largest energy difference of the two bases: 5.1e-09 hartree
Zero-field nuclear-mass shift left out: 0.36 nm
Second derivative of gap at B*: 2.6234 a.u.
Second derivative of wavelength at B*: -3.1945e+04 nm/a.u.^2
Polar field of model star: 0.06671 a.u.
Equatorial field of model star: 0.03335 a.u.
Field density p(B*): 29.981 per a.u.
Wavelength spread over disk, stationary line: 5.72 nm
Wavelength spread over disk, mirror line: 124.14 nm
Largest disk fraction in 1 nm, stationary line: 0.4803
Largest disk fraction in 1 nm, mirror line: 0.0139
Disk fraction within 0.05 nm of maximum: counted 0.1062, square-root law 0.1061
Disk fraction within 0.20 nm of maximum: counted 0.2127, square-root law 0.2122
Oscillator strength at zero field: 1.2524
Oscillator strength at equator, B*, pole: 1.1691, 1.1321, 1.0841
finished without a failed check
```
